# Charge, Centroid and Variance of a Switching Current after Low-Pass Amplification: a program that tests the result

```python
# Result under test: for tau*dy/dt + y = x, started at rest, the output y has
# the same total charge as the input x, a centroid later by tau, and a variance
# larger by tau**2. Moments are weighted by current and divided by charge.
# Units: time us, current uA, charge pC (= uA*us), field MV/cm.
# The output comes from integrating the differential equation numerically;
# its moments come from quadrature, not from the formulas being tested.
import math
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp, simpson, quad

# Chosen round parameters, in the rough regime of a hafnia-based capacitor
thickness_nm = 10.0
area_um2 = 2500.0
switched_density = 40.0       # uC/cm2
drive_volt = 3.0
rise_us = 250.0
tau_main = 10.0
shape = 12                    # gamma-pulse shape parameter
scale_us = 7.0                # gamma-pulse time scale
permittivity = 30.0           # rough relative permittivity
leak_density = 1e-3           # rough high-field leakage, A/cm2
input_ohm = 1000.0
tau_second = 0.5
breakdown_field = 4.0         # rough, MV/cm

area_cm2 = area_um2 * 1e-8
charge_pc = switched_density * area_cm2 * 1e6
field_max = drive_volt / (thickness_nm * 1e-7) / 1e6
field_rate = field_max / rise_us
step = 0.05
time = np.linspace(0.0, 1600.0, 32001)


def pulse(t):
    u = np.maximum(t, 0.0) / scale_us
    norm = scale_us * math.factorial(shape - 1)
    return charge_pc * u**(shape - 1) * np.exp(-u) / norm


def amplifier(source, taus, t, start=0.0):
    """Integrate a chain of first-order stages; return the last output."""
    def rates(now, levels):
        drive = source(now)
        result = []
        for level, tau in zip(levels, taus):
            result.append((drive - level) / tau)
            drive = level
        return result
    sol = solve_ivp(rates, (t[0], t[-1]), [start] * len(taus),
                    method="DOP853", t_eval=t, max_step=1.0,
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[-1]


def moments(t, current):
    charge = simpson(current, x=t)
    center = simpson(t * current, x=t) / charge
    second = simpson((t - center)**2 * current, x=t) / charge
    third = simpson((t - center)**3 * current, x=t) / charge
    return charge, center, second, third


current_in = pulse(time)
q_in, m_in, v_in, k_in = moments(time, current_in)
peak_in = time[np.argmax(current_in)]

# Main identities for fast, intermediate and slow amplifiers
sweep = []
outputs = {}
for tau in (2.0, tau_main, 40.0):
    out = amplifier(pulse, [tau], time)
    outputs[tau] = out
    q, m, v, k = moments(time, out)
    assert abs(q / q_in - 1) < 1e-7
    assert abs(m - m_in - tau) < 1e-5
    assert abs(v - v_in - tau**2) < 1e-3
    assert abs((k - k_in) / (2 * tau**3) - 1) < 1e-4
    delay = time[np.argmax(out)] - peak_in
    sweep.append((tau, q, m - m_in, v - v_in, delay))
out = outputs[tau_main]
q_out, m_out, v_out, k_out = moments(time, out)

# Convolution solution and moments of the impulse response
probe = 2000
value = quad(lambda u: pulse(u) * math.exp(-(time[probe] - u) / tau_main)
             / tau_main, 0, time[probe], epsabs=1e-10)[0]
assert abs(value - out[probe]) < 1e-7
for n in range(4):
    value = quad(lambda s: s**n * math.exp(-s / tau_main) / tau_main,
                 0, 60 * tau_main, epsabs=1e-9, limit=200)[0]
    assert abs(value / (math.factorial(n) * tau_main**n) - 1) < 1e-8

# Output maximum lies on the input curve; tolerance covers the time grid
top = np.argmax(out)
assert abs(out[top] - current_in[top]) < 0.01

# Finite record, with the amplifier at rest and with a nonzero first output
cut = 3001
t_cut = time[:cut]
q_in_cut, m_in_cut = moments(t_cut, current_in[:cut])[:2]
q_out_cut, m_out_cut = moments(t_cut, out[:cut])[:2]
stored = tau_main * out[cut - 1]
assert abs(q_in_cut - q_out_cut - stored) < 1e-5
start = 2.0
biased = amplifier(pulse, [tau_main], t_cut, start)
gain = simpson(biased, x=t_cut) - q_in_cut
assert abs(gain - tau_main * (start - biased[-1])) < 1e-5


# A current that changes sign: the formal variance may be negative
def signed_pulse(t):
    return (np.exp(-0.5 * ((t - 30) / 4)**2)
            - 0.5 * np.exp(-0.5 * ((t - 70) / 4)**2))


signed_in = moments(time, signed_pulse(time))
signed_out = moments(time, amplifier(signed_pulse, [tau_main], time))
assert signed_in[2] < 0
assert abs(signed_out[0] / signed_in[0] - 1) < 1e-6
assert abs(signed_out[1] - signed_in[1] - tau_main) < 1e-4
assert abs(signed_out[2] - signed_in[2] - tau_main**2) < 1e-2

# Corner frequency: a sine at 1/(2 pi tau) is reduced by sqrt(2)
corner_khz = 1e3 / (2 * math.pi * tau_main)
omega = 2 * math.pi * corner_khz * 1e-3
sine = amplifier(lambda t: math.sin(omega * t), [tau_main], time[:12001])
corner_gain = np.max(sine[10000:])
assert abs(corner_gain - 1 / math.sqrt(2)) < 1e-4


# Both branches of a full triangular field cycle
def both_pulses(t):
    return pulse(t) - pulse(t - 2 * rise_us)


half = int(round(2 * rise_us / step))
t_cycle = time[:2 * half + 1]
triangle = field_max * (1 - np.abs((t_cycle % (2 * rise_us)) / rise_us - 1))
field = np.where(t_cycle < 2 * rise_us, triangle, -triangle)


def field_centroids(current):
    result = []
    for part in (slice(0, half + 1), slice(half, 2 * half + 1)):
        weight = simpson(current[part], x=t_cycle[part])
        total = simpson(field[part] * current[part], x=t_cycle[part])
        result.append(total / weight)
    return result


plus_in, minus_in = field_centroids(both_pulses(t_cycle))
cycle_out = amplifier(both_pulses, [tau_main], t_cycle)
plus_out, minus_out = field_centroids(cycle_out)
widening = (plus_out - minus_out) - (plus_in - minus_in)
# The tolerance covers the small output tail after the ramp reverses
assert abs(plus_out - plus_in - field_rate * tau_main) < 1e-4
assert abs(minus_out - minus_in + field_rate * tau_main) < 1e-4
assert abs(widening - 2 * field_rate * tau_main) < 2e-4

# Dielectric current on the rising ramp, and its removal by subtraction
capacitance = (epsilon_0 * permittivity * area_um2 * 1e-12
               / (thickness_nm * 1e-9))
dielectric = capacitance * drive_volt / (rise_us * 1e-6) * 1e6
n_ramp = int(round(rise_us / step)) + 1
t_ramp = time[:n_ramp]
with_background = amplifier(lambda t: pulse(t) + dielectric,
                            [tau_main], t_ramp)
background = amplifier(lambda t: dielectric, [tau_main], t_ramp)
assert np.max(np.abs(with_background - background - out[:n_ramp])) < 1e-7
ramp_center = moments(t_ramp, current_in[:n_ramp])[1]
diel_move = moments(t_ramp, current_in[:n_ramp] + dielectric)[1] - ramp_center
leakage = leak_density * area_cm2 * 1e6
leak_move = moments(t_ramp, current_in[:n_ramp] + leakage)[1] - ramp_center

# A second independent pole adds its own delay and variance
two_pole = moments(time, amplifier(pulse, [tau_main, tau_second], time))
extra_delay = two_pole[1] - m_out
extra_variance = two_pole[2] - v_out
assert abs(two_pole[0] / q_in - 1) < 1e-7
assert abs(extra_delay - tau_second) < 1e-5
assert abs(extra_variance - tau_second**2) < 1e-3

drop_volt = np.max(current_in) * 1e-6 * input_ohm
drop_field = drop_volt / (thickness_nm * 1e-7) / 1e6

print(f"film thickness: {thickness_nm:.1f} nm")
print(f"capacitor area: {area_um2:.0f} um2")
print(f"switched charge density: {switched_density:.1f} uC/cm2")
print(f"drive amplitude: {drive_volt:.1f} V")
print(f"ramp rise time: {rise_us:.0f} us")
print(f"field ramp rate: {field_rate:.4f} MV/cm per us")
print(f"gamma pulse shape: {shape} (no unit)")
print(f"gamma pulse time scale: {scale_us:.1f} us")
print(f"amplifier time constant: {tau_main:.1f} us")
print(f"corner frequency: {corner_khz:.2f} kHz")
print(f"gain found at corner: {corner_gain:.4f} (no unit)")
print(f"charge in, out: {q_in:.4f}, {q_out:.4f} pC")
print(f"centroid in, out: {m_in:.4f}, {m_out:.4f} us")
print(f"variance in, out: {v_in:.3f}, {v_out:.3f} us2")
print(f"standard deviation in, out: {v_in**.5:.3f}, {v_out**.5:.3f} us")
print(f"third central moment in, out: {k_in:.1f}, {k_out:.1f} us3")
print(f"time of largest sample in, out: {peak_in:.2f}, {time[top]:.2f} us")
print(f"peak current in, out: {current_in.max():.3f}, {out.max():.3f} uA")
print("sweep: tau us | charge pC | centroid shift us |"
      " variance rise us2 | delay of largest sample us")
for row in sweep:
    print("sweep: {:.1f} | {:.4f} | {:.4f} | {:.3f} | {:.2f}".format(*row))
print(f"cut record length: {t_cut[-1]:.0f} us")
print(f"cut record charge in, out: {q_in_cut:.3f}, {q_out_cut:.3f} pC")
print(f"tau times output at cut: {stored:.3f} pC")
print(f"centroid shift in cut record: {m_out_cut - m_in_cut:.3f} us")
print(f"signed pulse variance in, out: {signed_in[2]:.2f},"
      f" {signed_out[2]:.2f} us2")
print(f"positive centroid field in, out: {plus_in:.4f}, {plus_out:.4f} MV/cm")
print(f"negative centroid field in, out: {minus_in:.4f},"
      f" {minus_out:.4f} MV/cm")
print(f"added separation of centroid fields: {widening:.4f} MV/cm")
print(f"rough relative permittivity: {permittivity:.0f} (no unit)")
print(f"film capacitance: {capacitance * 1e12:.2f} pF")
print(f"dielectric current on ramp: {dielectric:.3f} uA")
print(f"dielectric charge on ramp: {dielectric * rise_us:.1f} pC")
print(f"centroid move on ramp if dielectric current kept: {diel_move:.2f} us")
print(f"rough leakage density: {leak_density:.1e} A/cm2")
print(f"leakage charge on ramp, upper estimate: {leakage * rise_us:.2f} pC")
print(f"centroid move on ramp if constant leakage kept: {leak_move:.3f} us")
print(f"input resistance: {input_ohm:.0f} ohm")
print(f"largest input drop, switching current only: {drop_volt * 1e3:.2f} mV")
print(f"same drop as film field: {drop_field:.4f} MV/cm")
print(f"second pole time constant: {tau_second:.2f} us")
print(f"second pole extra delay: {extra_delay:.4f} us")
print(f"second pole extra variance: {extra_variance:.4f} us2")
print(f"largest applied field: {field_max:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"applied over breakdown field: {field_max / breakdown_field:.2f}"
      " (no unit)")
print("tests ok")
```

Running it gives:

```
film thickness: 10.0 nm
capacitor area: 2500 um2
switched charge density: 40.0 uC/cm2
drive amplitude: 3.0 V
ramp rise time: 250 us
field ramp rate: 0.0120 MV/cm per us
gamma pulse shape: 12 (no unit)
gamma pulse time scale: 7.0 us
amplifier time constant: 10.0 us
corner frequency: 15.92 kHz
gain found at corner: 0.7071 (no unit)
charge in, out: 1000.0000, 1000.0000 pC
centroid in, out: 84.0000, 94.0000 us
variance in, out: 588.000, 688.000 us2
standard deviation in, out: 24.249, 26.230 us
third central moment in, out: 8232.0, 10232.0 us3
time of largest sample in, out: 77.00, 86.60 us
peak current in, out: 17.054, 15.756 uA
sweep: tau us | charge pC | centroid shift us | variance rise us2 | delay of largest sample us
sweep: 2.0 | 1000.0000 | 2.0000 | 4.000 | 2.05
sweep: 10.0 | 1000.0000 | 10.0000 | 100.000 | 9.60
sweep: 40.0 | 1000.0000 | 40.0000 | 1600.000 | 24.85
cut record length: 150 us
cut record charge in, out: 989.673, 971.493 pC
tau times output at cut: 18.180 pC
centroid shift in cut record: 8.750 us
signed pulse variance in, out: -3184.00, -3084.00 us2
positive centroid field in, out: 1.0080, 1.1280 MV/cm
negative centroid field in, out: -1.0080, -1.1280 MV/cm
added separation of centroid fields: 0.2400 MV/cm
rough relative permittivity: 30 (no unit)
film capacitance: 66.41 pF
dielectric current on ramp: 0.797 uA
dielectric charge on ramp: 199.2 pC
centroid move on ramp if dielectric current kept: 6.81 us
rough leakage density: 1.0e-03 A/cm2
leakage charge on ramp, upper estimate: 6.25 pC
centroid move on ramp if constant leakage kept: 0.255 us
input resistance: 1000 ohm
largest input drop, switching current only: 17.05 mV
same drop as film field: 0.0171 MV/cm
second pole time constant: 0.50 us
second pole extra delay: 0.5000 us
second pole extra variance: 0.2500 us2
largest applied field: 3.00 MV/cm
rough breakdown field: 4.0 MV/cm
applied over breakdown field: 0.75 (no unit)
tests ok
```
